# Exciton exchange field, its double winding, and valley depolarisation: a numerical check

```python
"""Intervalley exchange field of a bright exciton and valley depolarisation.

Result under test: H(Q) = J [1 + cos(2 phi) sx + sin(2 phi) sy], with
J = |psi(0)|^2 (hv/gap)^2 Q^2 V(Q), V = e^2/(2 eps0 Q (kappa + r0 Q)),
and valley polarisation decay rate Omega^2 tau2, Omega = 2 J/hbar.
Q, phi: exciton momentum and its angle; hv: Dirac velocity times hbar;
psi(0): relative wave function at contact; kappa: surrounding dielectric
constant; r0: layer screening length; tau2: second-harmonic scattering time.
Internal units: eV, nm, fs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, expm

HBAR = sc.hbar / sc.e * 1e15                    # eV fs
HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e18        # eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm
HC = sc.hbar * sc.c / sc.e * 1e9                # eV nm

# Round input parameters
hv, gap, warp = 0.30, 2.2, 0.01                 # eV nm, eV, eV nm^2
m_e, m_h = 0.4, 0.6                             # free-electron masses
kappa, kappa_static, r0 = 4.0, 20.0, 5.0        # 1, 1, nm
temp, tau2, density = 300.0, 20.0, 1e11         # K, fs, cm^-2
mass, mu = m_e + m_h, m_e * m_h / (m_e + m_h)
kT = sc.k * temp / sc.e
Q_T = np.sqrt(2 * mass * kT / HB2M)


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def potential(q, kap=kappa, r=r0):
    return 2 * np.pi * COUL / (q * (kap + r * q))


def exciton(n, r):
    """Lowest s state in n exponentials exp(-beta r); normalised."""
    beta = np.geomspace(0.4, 6.0, n)
    b = beta[:, None] + beta
    overlap = 2 * np.pi / b**2
    kinetic = HB2M / (2 * mu) * np.outer(beta, beta) * overlap
    th, w = gauss(80, 0, np.pi / 2)
    f = np.cos(th)**2 / (kappa * np.cos(th)
                         + r * b[..., None] * np.sin(th))
    energy, vec = eigh(kinetic - COUL * 2 * np.pi / b * (f @ w), overlap)
    return energy[0], beta, vec[:, 0]


# Exciton solver against the two-dimensional hydrogen atom
e_h, _, c_h = exciton(8, 0.0)
bohr = HB2M * kappa / (mu * COUL)
assert abs(e_h / (-2 * COUL / (kappa * bohr)) - 1) < 2e-3
assert abs(c_h.sum()**2 / (8 / (np.pi * bohr**2)) - 1) < 0.03
e_small, _, c_small = exciton(6, r0)
e_x, beta, coef = exciton(8, r0)
contact = coef.sum()**2
shift = c_small.sum()**2 / contact - 1
assert abs(shift) < 0.03 and e_x < 0


def exchange(q, kap=kappa, r=r0, speed=hv):
    return contact * (speed / gap)**2 * q**2 * potential(q, kap, r)


# Exchange element between two pairs from fermion operators
# Orbital order: conduction K, valence K, conduction K', valence K'
lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
ann = []
for j in range(4):
    op = np.eye(1)
    for i in range(4):
        op = np.kron(op, parity if i < j else lower if i == j else one)
    ann.append(op)
cre = [a.T for a in ann]
amp_a, amp_b, v_test = 0.3 + 0.7j, -0.5 + 0.2j, 1.7
R = np.zeros((4, 4), complex)
R[1, 0], R[3, 2] = amp_a, amp_b
Rd = R.conj().T
H = np.zeros((16, 16), complex)
for i, j, k, l in np.ndindex(4, 4, 4, 4):
    u = 0.5 * v_test * (Rd[i, j] * R[k, l] + R[i, j] * Rd[k, l])
    if u != 0:
        H += u * cre[i] @ cre[k] @ ann[l] @ ann[j]
empty = np.zeros(16)
empty[0] = 1
ground = cre[1] @ cre[3] @ empty
pair_a, pair_b = cre[0] @ ann[1] @ ground, cre[2] @ ann[3] @ ground
assert abs(pair_a @ H @ pair_b - v_test * np.conj(amp_a) * amp_b) < 1e-12

# Pair amplitudes from numerically diagonalised Dirac bands
th, wt = gauss(60, 0, np.pi / 2)
k_abs = 1.5 * np.tan(th)
ang = np.arange(24) * 2 * np.pi / 24
k_grid = k_abs[:, None] * np.exp(1j * ang)
psi_k = (coef * 2 * np.pi * beta
         / (beta**2 + k_abs[:, None]**2)**1.5).sum(axis=1)
k_weight = (psi_k * k_abs * wt * 1.5 / np.cos(th)**2
            * (2 * np.pi / 24) / (2 * np.pi)**2)[:, None]


def bands(k, valley, speed, w3):
    """Valence and conduction spinors, smooth gauge; k = kx + i ky."""
    off = speed * np.conj(k) + w3 * k**2
    if valley < 0:                     # time-reversed partner
        off = np.conj(-speed * np.conj(k) + w3 * k**2)
    h = np.zeros(k.shape + (2, 2), complex)
    h[..., 0, 0], h[..., 1, 1] = gap / 2, -gap / 2
    h[..., 0, 1], h[..., 1, 0] = off, np.conj(off)
    vec = np.linalg.eigh(h)[1]
    val, con = vec[..., 0], vec[..., 1]
    val = val * np.exp(-1j * np.angle(val[..., 1:2]))
    con = con * np.exp(-1j * np.angle(con[..., 0:1]))
    return val, con


def amplitude(Q, valley, speed=hv, w3=warp):
    con = bands(k_grid + m_e / mass * Q, valley, speed, w3)[1]
    val = bands(k_grid - m_h / mass * Q, valley, speed, w3)[0]
    return (k_weight * (val.conj() * con).sum(axis=-1)).sum()


def matrix(Q, **kw):
    m = np.array([amplitude(Q, 1, **kw), amplitude(Q, -1, **kw)])
    return potential(abs(Q)) * np.outer(m.conj(), m)


weak = matrix(0.2 * np.exp(0.4j), speed=0.05 * hv, w3=0.0)
lead = exchange(0.2, speed=0.05 * hv)
assert abs(-weak[0, 1] * np.exp(0.8j) / lead - 1) < 0.02
assert abs(weak[0, 0] / lead - 1) < 0.02
phis = np.linspace(0, 2 * np.pi, 25)
loop = np.array([matrix(Q_T * np.exp(1j * p)) for p in phis])
direction = np.unwrap(-np.angle(-loop[:, 0, 1]))
winding = (direction[-1] - direction[0]) / (2 * np.pi)
assert abs(winding - 2) < 1e-8
assert np.allclose(loop[:12, 0, 1], loop[12:24, 0, 1], rtol=1e-6)
angle_error = np.degrees(np.max(np.abs(direction - 2 * phis)))
assert angle_error < 5
finite_k = np.mean(np.abs(loop[:-1, 0, 1])) / exchange(Q_T)
tilt = np.max(np.abs(loop[:, 0, 0] - loop[:, 1, 1])
              / (2 * np.abs(loop[:, 0, 1])))
levels = np.linalg.eigvalsh(loop[3])
assert abs(levels[0]) < 1e-10 * levels[1]


# Angle-resolved precession and elastic scattering
def kernel(t):
    return np.exp(1.2 * np.cos(t))


def harmonic_time(n):
    return 1 / quad(lambda t: kernel(t) * (1 - np.cos(n * t)),
                    -np.pi, np.pi)[0]


def angular_rate(omega, n, axis, num=32):
    p = np.arange(num) * 2 * np.pi / num
    scat = kernel(p[:, None] - p) * 2 * np.pi / num
    scat -= np.diag(scat.sum(axis=1))
    ox, oy = np.diag(omega * np.cos(n * p)), np.diag(omega * np.sin(n * p))
    zero = np.zeros((num, num))
    gen = np.block([[scat, zero, oy], [zero, scat, -ox], [-oy, ox, scat]])
    start = np.zeros(3 * num)
    start[axis * num:(axis + 1) * num] = 1 / num
    t = 20 * harmonic_time(n)
    step = expm(gen * t)
    s1 = step @ start
    s2 = step @ s1
    part = slice(axis * num, (axis + 1) * num)
    return np.log(s1[part].sum() / s2[part].sum()) / t


t1, t2 = harmonic_time(1), harmonic_time(2)
for n, tn in ((1, t1), (2, t2)):
    root = (1 - np.sqrt(1 - 4 * 0.3**2)) / (2 * tn)
    assert abs(angular_rate(0.3 / tn, n, 2) / root - 1) < 1e-4
    assert abs(angular_rate(0.05 / tn, n, 2) * tn / 0.05**2 - 1) < 0.01
in_plane = angular_rate(0.05 / t2, 2, 0) / angular_rate(0.05 / t2, 2, 2)
assert abs(in_plane - 0.5) < 0.01

# Thermal average and energy-resolved relaxation
u, wu = gauss(80, 0, 6)
w_th = wu * 2 * u * np.exp(-u**2)
w_th /= w_th.sum()
omega = 2 * exchange(u * Q_T) / HBAR
mean_sq = w_th @ omega**2
rate = mean_sq * tau2
bare = w_th @ (2 * exchange(u * Q_T, r=0.0) / HBAR)**2
slope = 2 * contact * (hv / gap)**2 * 2 * np.pi * COUL / (kappa * HBAR)
assert abs(bare / (slope**2 * 2 * mass * kT / HB2M) - 1) < 1e-6
rate_static = w_th @ (2 * exchange(u * Q_T, kap=kappa_static)
                      / HBAR)**2 * tau2


def slow_rate(t_mom, t_energy):
    n = len(u)
    relax = (np.outer(np.ones(n), w_th) - np.eye(n)) / t_energy
    gen = np.block([[relax, np.diag(omega)],
                    [-np.diag(omega), -np.eye(n) / t_mom]])
    ev = np.linalg.eigvals(gen)
    best = ev[np.argmax(ev.real)]
    assert abs(best.imag) < 1e-9 and best.real < 0
    return -best.real


short = tau2 / 20
assert abs(slow_rate(short, short) / (mean_sq * short) - 1) < 0.01
fast_exchange = slow_rate(tau2, tau2)
slow_exchange = slow_rate(tau2, 10 * tau2)

# Sizes of neglected effects
J_T = exchange(Q_T)
om_T = 2 * J_T / HBAR
shell_root = (1 - np.sqrt(1 - 4 * (om_T * tau2)**2 + 0j)) / (2 * tau2)
q_light = np.sqrt(kappa) * (gap + e_x) / HC
cone = 1 - np.exp(-(q_light / Q_T)**2)
n_nm = density * 1e-14
degeneracy = n_nm * 2 * np.pi * HB2M / (mass * kT)
saha = mu * kT / (2 * np.pi * HB2M) * np.exp(e_x / kT) / n_nm
ionised = (-saha + np.sqrt(saha**2 + 4 * saha)) / 2
radius = np.sqrt(2 / (np.pi * contact))

print(f"Input hbar*v = {hv:.2f} eV nm, gap = {gap:.1f} eV")
print(f"Input trigonal warping = {warp:.3f} eV nm^2")
print(f"Input electron, hole mass = {m_e:.1f}, {m_h:.1f} m0")
print(f"Input HfO2 optical, static constant = {kappa:.0f}, "
      f"{kappa_static:.0f} (rough)")
print(f"Input screening length r0 = {r0:.1f} nm")
print(f"Input temperature = {temp:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"Input tau2 = {tau2:.0f} fs, density = {density:.0e} cm^-2")
print(f"Exciton binding energy = {-e_x*1e3:.1f} meV")
print(f"Contact density |psi(0)|^2 = {contact:.4f} nm^-2")
print(f"Contact density shift, 6 against 8 functions = {shift*100:.2f} %")
print(f"Binding energy shift, same = {(e_x-e_small)*1e3:.4f} meV")
print(f"Effective exciton radius = {radius:.3f} nm")
print(f"Dipole length hbar*v/gap = {hv/gap:.4f} nm")
print(f"Thermal momentum Q_T = {Q_T:.4f} nm^-1")
print(f"V(Q_T) = {potential(Q_T):.4f} eV nm^2")
print(f"J(Q_T) = {J_T*1e3:.3f} meV, splitting 2J = {2*J_T*1e3:.3f} meV")
print(f"Omega(Q_T) = {om_T*1e3:.3f} rad/ps")
print(f"Omega(Q_T)*tau2 = {om_T*tau2:.3f}")
print(f"Field winding from computed bands = {winding:.6f}")
for i in (0, 3, 6, 12):
    print(f"Momentum angle {np.degrees(phis[i]):.0f} deg: field angle "
          f"{np.degrees(direction[i]-direction[0]):.2f} deg")
print(f"Largest field-angle error from warping = {angle_error:.4f} deg")
print(f"Largest out-of-plane/in-plane field = {tilt*100:.3f} %")
print(f"Computed-band J / leading J at Q_T = {finite_k:.4f}")
print(f"Test kernel exp(1.2 cos): tau1/tau2 = {t1/t2:.4f}")
print(f"In-plane / out-of-plane decay rate = {in_plane:.4f}")
print(f"Root-mean-square Omega = {np.sqrt(mean_sq)*1e3:.3f} rad/ps")
print(f"Mean Omega^2 with r0 / without r0 in V(Q) only = {mean_sq/bare:.4f}")
print(f"Depolarisation rate <Omega^2> tau2 = {rate*1e3:.3f} ps^-1")
print(f"Depolarisation time = {1/rate:.1f} fs = {1e-3/rate:.4f} ps")
print(f"Time, static HfO2 constant in V(Q) only = {1/rate_static:.1f} fs")
print(f"Slow root at Q_T / Omega^2 tau2 = "
      f"{shell_root.real/(om_T**2*tau2):.4f}")
print(f"Full rate / formula, energy time {tau2:.0f} fs = "
      f"{fast_exchange/rate:.4f}")
print(f"Full rate / formula, energy time {10*tau2:.0f} fs = "
      f"{slow_exchange/rate:.4f}")
print(f"Collision broadening hbar/tau2 = {HBAR/tau2*1e3:.2f} meV")
print(f"Broadening / kT = {HBAR/tau2/kT:.3f}")
print(f"Splitting 2J(Q_T) / kT = {2*J_T/kT:.3f}")
print(f"Light-cone edge = {q_light:.5f} nm^-1")
print(f"Exciton fraction in light cone = {cone*100:.4f} %")
print(f"Density times thermal wavelength squared = {degeneracy:.4f}")
print(f"Thermally ionised pair fraction = {ionised*100:.2f} %")
print(f"Binding energy / (e * effective radius) = {-e_x/radius*10:.2f} MV/cm")
print("OK")
```

Output:

```
Input hbar*v = 0.30 eV nm, gap = 2.2 eV
Input trigonal warping = 0.010 eV nm^2
Input electron, hole mass = 0.4, 0.6 m0
Input HfO2 optical, static constant = 4, 20 (rough)
Input screening length r0 = 5.0 nm
Input temperature = 300 K, kT = 25.85 meV
Input tau2 = 20 fs, density = 1e+11 cm^-2
Exciton binding energy = 186.0 meV
Contact density |psi(0)|^2 = 0.2439 nm^-2
Contact density shift, 6 against 8 functions = -0.35 %
Binding energy shift, same = -0.0164 meV
Effective exciton radius = 1.616 nm
Dipole length hbar*v/gap = 0.1364 nm
Thermal momentum Q_T = 0.8237 nm^-1
V(Q_T) = 1.3529 eV nm^2
J(Q_T) = 4.163 meV, splitting 2J = 8.325 meV
Omega(Q_T) = 12.648 rad/ps
Omega(Q_T)*tau2 = 0.253
Field winding from computed bands = 2.000000
Momentum angle 0 deg: field angle 0.00 deg
Momentum angle 45 deg: field angle 90.00 deg
Momentum angle 90 deg: field angle 180.00 deg
Momentum angle 180 deg: field angle 360.00 deg
Largest field-angle error from warping = 0.0014 deg
Largest out-of-plane/in-plane field = 0.951 %
Computed-band J / leading J at Q_T = 0.7767
Test kernel exp(1.2 cos): tau1/tau2 = 1.7541
In-plane / out-of-plane decay rate = 0.4988
Root-mean-square Omega = 11.597 rad/ps
Mean Omega^2 with r0 / without r0 in V(Q) only = 0.2041
Depolarisation rate <Omega^2> tau2 = 2.690 ps^-1
Depolarisation time = 371.8 fs = 0.3718 ps
Time, static HfO2 constant in V(Q) only = 3022.9 fs
Slow root at Q_T / Omega^2 tau2 = 1.0738
Full rate / formula, energy time 20 fs = 1.0425
Full rate / formula, energy time 200 fs = 0.8895
Collision broadening hbar/tau2 = 32.91 meV
Broadening / kT = 1.273
Splitting 2J(Q_T) / kT = 0.322
Light-cone edge = 0.02041 nm^-1
Exciton fraction in light cone = 0.0614 %
Density times thermal wavelength squared = 0.0185
Thermally ionised pair fraction = 9.38 %
Binding energy / (e * effective radius) = 1.15 MV/cm
OK
```
